# Semiconductor Bloch equations from scaled Fock exchange and their Wannier limit: a numerical check

```python
# Result under test: two-band time-dependent Hartree-Fock with Fock fraction a
# gives the semiconductor Bloch equations
#   i dp/dt = [E_k - a sum V (fe+fh)] p - (1-fe-fh) Omega,
#   dfe/dt = dfh/dt = -2 Im(Omega p*),   Omega = d E + a sum V p,
# and its linear limit binds an exciton by mu a^2/2 hartree (3D, parabolic).
# p: interband coherence <v+ c>; fe, fh: electron and hole occupations;
# mu: reduced mass; V: Coulomb interaction; d: interband dipole.
# Atomic units inside; engineering units in the printed example.
import numpy as np
import scipy.sparse as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spence, erfc, expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
MEV = 1000 * HARTREE_EV
NM = BOHR_M * 1e9


# ---- Exact many-body commutators against the Bloch equations ----
def exact_commutator_test():
    nk = 5
    modes = 2 * nk
    lower = sp.csr_matrix(np.array([[0, 1], [0, 0]], dtype=complex))
    parity = sp.csr_matrix(np.diag([1, -1]).astype(complex))
    ops = []
    for j in range(modes):
        op = sp.identity(1, dtype=complex, format="csr")
        for m in range(modes):
            if m < j:
                factor = parity
            elif m == j:
                factor = lower
            else:
                factor = sp.identity(2, dtype=complex, format="csr")
            op = sp.kron(op, factor, format="csr")
        ops.append(op)
    dag = [op.conj().T.tocsr() for op in ops]
    con = lambda k: 2 * (k % nk)
    val = lambda k: 2 * (k % nk) + 1
    e_c = np.array([1.0, 1.3, 1.7, 1.6, 1.2])
    e_v = np.array([-0.5, -0.6, -0.9, -0.8, -0.7])
    v_q = np.array([0.0, 0.7, 0.3, 0.3, 0.7])
    fraction, drive = 0.4, 0.23
    number = sum(dag[j] @ ops[j] for j in range(modes))
    ham = 0 * number
    for k in range(nk):
        c, v = con(k), val(k)
        ham = ham + e_c[k] * dag[c] @ ops[c] + e_v[k] * dag[v] @ ops[v]
        ham = ham - drive * (dag[c] @ ops[v] + dag[v] @ ops[c])
    for q in range(1, nk):
        rho_q = sum(dag[con(k + q)] @ ops[con(k)]
                    + dag[val(k + q)] @ ops[val(k)] for k in range(nk))
        pair = rho_q @ rho_q.conj().T - number
        ham = ham + 0.5 * fraction * v_q[q] * pair
    # three superposed k points, one doubly filled, one empty
    psi = np.zeros(2 ** modes, dtype=complex)
    psi[0] = 1
    for k, theta, phase in ((0, 0.4, 0.3), (1, 0.9, -1.1), (2, 0.6, 2.0)):
        psi = (np.cos(theta) * (dag[val(k)] @ psi)
               + np.exp(1j * phase) * np.sin(theta) * (dag[con(k)] @ psi))
    psi = dag[con(3)] @ (dag[val(3)] @ psi)
    h_psi = ham @ psi

    def mean(op):
        return np.vdot(psi, op @ psi)

    def rate(op):
        return 1j * (np.vdot(h_psi, op @ psi)
                     - np.vdot(op.conj().T @ psi, h_psi))

    coh = [dag[val(k)] @ ops[con(k)] for k in range(nk)]
    occ_c = [dag[con(k)] @ ops[con(k)] for k in range(nk)]
    occ_v = [dag[val(k)] @ ops[val(k)] for k in range(nk)]
    p = np.array([mean(o) for o in coh])
    fe = np.array([mean(o).real for o in occ_c])
    fh = 1 - np.array([mean(o).real for o in occ_v])
    idx = np.arange(nk)
    vmat = fraction * v_q[(idx[:, None] - idx) % nk]
    ground_gap = e_c - e_v + vmat.sum(axis=1)
    omega = drive + vmat @ p
    dp = -1j * ((ground_gap - vmat @ (fe + fh)) * p - (1 - fe - fh) * omega)
    df = -2 * np.imag(omega * p.conj())
    err = max(np.abs(dp - np.array([rate(o) for o in coh])).max(),
              np.abs(df - np.array([rate(o) for o in occ_c])).max(),
              np.abs(df + np.array([rate(o) for o in occ_v])).max())
    assert np.abs(fe - fh).max() > 0.5
    assert err < 1e-11
    return err


# ---- Coulomb exchange operator for isotropic functions of k ----
def exchange_grid(n, scale, kmax=np.inf):
    x, w = np.polynomial.legendre.leggauss(n)
    c = 1 + 2 * scale / kmax
    k = scale * (1 + x) / (c - x)
    w = w * scale * (c + 1) / (c - x) ** 2
    diff = np.abs(k[:, None] - k)
    np.fill_diagonal(diff, 1.0)
    log_kernel = np.log((k[:, None] + k) / diff)
    np.fill_diagonal(log_kernel, 0.0)
    z = k / kmax
    # known integral of the singular part, used to subtract the singularity
    full = np.pi ** 2 / 2 - (spence(1 - z) - spence(1 + z))
    kernel = log_kernel * (w * k)[None, :] / k[:, None] / np.pi
    diagonal = k * (full - log_kernel @ (w / k)) / np.pi
    kernel[np.diag_indices(n)] = diagonal
    return k, w, kernel


def wannier_ground(mass, frac, n, scale):
    k, w, kernel = exchange_grid(n, scale)
    ham = np.diag(k ** 2 / (2 * mass)) - frac * kernel
    s = k * np.sqrt(w)
    ham = s[:, None] * ham / s[None, :]
    e, vec = eigh((ham + ham.T) / 2, subset_by_index=[0, 0])
    trial = s / (1 + (k / (mass * frac)) ** 2) ** 2
    overlap = abs(trial @ vec[:, 0]) / np.linalg.norm(trial)
    return -e[0], overlap


# ---- Nonlinear Bloch equations in time (mu = a = 1, gap as energy zero) ----
def propagate(amplitude, t_end, dt):
    k, w, kernel = exchange_grid(100, 1.0, 12.0)
    kernel = kernel.astype(complex)
    kinetic = k ** 2 / 2

    def rhs(t, y):
        ex = kernel @ y
        p, f = y[:, 0], y[:, 1]
        omega = amplitude * np.exp(-(t - 1.5) ** 2 / 0.18) + ex[:, 0]
        out = np.empty_like(y)
        out[:, 0] = -1j * ((kinetic - 2 * ex[:, 1]) * p - (1 - 2 * f) * omega)
        out[:, 1] = -2 * np.imag(omega * p.conj())
        return out

    y = np.zeros((len(k), 2), dtype=complex)
    steps = int(round(t_end / dt))
    signal = np.empty(steps, dtype=complex)
    for i in range(steps):
        t = i * dt
        r1 = rhs(t, y)
        r2 = rhs(t + dt / 2, y + dt / 2 * r1)
        r3 = rhs(t + dt / 2, y + dt / 2 * r2)
        r4 = rhs(t + dt, y + dt * r3)
        y = y + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
        signal[i] = (w * k ** 2) @ y[:, 0]
    return k, w, y, dt * np.arange(1, steps + 1), signal


commutator_error = exact_commutator_test()

# angular average of the 3D Coulomb interaction
k1, k2 = 0.7, 1.6
shell = quad(lambda x: k2 ** 2 / np.pi
             / (k1 ** 2 + k2 ** 2 - 2 * k1 * k2 * x), -1, 1)[0]
assert abs(shell - k2 / (np.pi * k1) * np.log((k1 + k2) / (k2 - k1))) < 1e-10

# strong pulse: the Bloch vector keeps its length
_, _, y_strong, _, _ = propagate(1.0, 4.0, 0.005)
length = ((1 - 2 * y_strong[:, 1].real) ** 2
          + 4 * np.abs(y_strong[:, 0]) ** 2)
length_error = np.abs(length - 1).max()
strong_f = y_strong[:, 1].real.max()
assert strong_f > 0.05 and length_error < 1e-5

# weak pulse: p is first order and f second order in the field
kg, wg, y_one, _, sig_one = propagate(1e-3, 4.0, 0.01)
_, _, y_two, _, sig_two = propagate(2e-3, 4.0, 0.01)
p_ratio = abs(sig_two[-1] / sig_one[-1])
f_ratio = ((wg * kg ** 2) @ y_two[:, 1].real
           / ((wg * kg ** 2) @ y_one[:, 1].real))
assert abs(p_ratio - 2) < 1e-3 and abs(f_ratio - 4) < 1e-2

# exciton line from the time signal; the cutoff at k = 12 costs about 0.001
_, _, _, times, signal = propagate(1e-3, 80.0, 0.02)
window = np.exp(-(times - 40) ** 2 / (2 * 12.0 ** 2))
freqs = np.linspace(-0.7, -0.3, 801)
spectrum = np.abs(np.exp(1j * np.outer(freqs, times)) @ (signal * window))
line = freqs[spectrum.argmax()]
assert abs(line + 0.5) < 0.004

# ---- Example: rough values in the regime of GaAs ----
m_e, m_hh, m_lh = 0.067, 0.45, 0.08
a, gap_ev, dipole_nm = 0.08, 1.5, 0.6
eps_fast, lattice_nm, temp = 11.0, 0.565, 10.0
density_cm3, detuning_mev, field_mvcm = 1e14, 20.0, 0.001
mu = 1 / (1 / m_e + 1 / m_hh)
binding = mu * a ** 2 / 2
radius = 1 / (mu * a)
gap = gap_ev / HARTREE_EV
dipole = dipole_nm / NM

# binding law on one fixed mesh for different masses and fractions
k_scale = 0.007
worst_law = 0.0
for mass, frac in ((mu, a), (2 * mu, a), (mu, 2 * a)):
    numeric, overlap = wannier_ground(mass, frac, 200, k_scale)
    worst_law = max(worst_law, abs(numeric / (mass * frac ** 2 / 2) - 1))
    assert overlap > 0.9999
assert worst_law < 1e-3
fine = wannier_ground(mu, a, 200, k_scale)[0]
coarse = wannier_ground(mu, a, 100, k_scale)[0]
assert abs(fine / coarse - 1) < 3e-3

# renormalized Rabi energy at k = 0: k-space solution and Green function
delta = detuning_mev / MEV
k, w, kernel = exchange_grid(200, k_scale)
p_lin = np.linalg.solve(np.diag(k ** 2 / (2 * mu) + delta) - a * kernel,
                        np.ones(len(k)))
enh_k = 1 + a * (kernel @ p_lin)[0]
nu = float(np.sqrt(binding / delta))
whittaker = mp.quad(lambda x: x * x * mp.exp(-x / 2)
                    * mp.hyperu(1 - nu, 2, x), [0, 2, 8, 25, 80])
enh_r = float(mp.gamma(1 - nu) / 4 * whittaker)
assert abs(enh_k / enh_r - 1) < 5e-3
rabi_bare = dipole_nm * 1e-9 * field_mvcm * 1e8 / 2 * 1000  # meV

# exchange gap shift from a dilute thermal plasma
kt = const.k * temp / HARTREE_J
density = density_cm3 * 1e6 * BOHR_M ** 3
shift, dn_dmu = 0.0, 0.0
for mass in (m_e, m_hh):
    k_th = np.sqrt(2 * mass * kt)

    def moment(eta, power):
        return quad(lambda x: x ** power * expit(eta - x * x), 0, 12)[0]

    eta = brentq(lambda e: k_th ** 3 / np.pi ** 2 * moment(e, 2) / density - 1,
                 -30, 30)
    part = 2 * a / np.pi * k_th * moment(eta, 0)
    kt_grid, _, kt_kernel = exchange_grid(200, k_th)
    by_grid = a * (kt_kernel @ expit(eta - (kt_grid / k_th) ** 2))[0]
    assert abs(by_grid / part - 1) < 1e-3
    shift += part
    dn_dmu += k_th ** 3 / (np.pi ** 2 * kt) * quad(
        lambda x: x * x * expit(eta - x * x) * expit(x * x - eta), 0, 12)[0]
k_f = (3 * np.pi ** 2 * density) ** (1 / 3)
shift_cold = 4 * a * k_f / np.pi
k_small = 1e-3
step = quad(lambda q: q / k_small * np.log(abs((q + k_small) / (q - k_small))),
            0, 1, points=[k_small, 0.01, 0.1], limit=200)[0] / np.pi
assert abs(step - 2 / np.pi) < 1e-5
screen_length = 1 / np.sqrt(4 * np.pi * a * dn_dmu)


# short-range Fock exchange: zero-energy radial solution
def final_slope(strength):
    def radial(r, u):
        return [u[1], -2 * mu * strength * erfc(0.11 * r) / r * u[0]]
    sol = solve_ivp(radial, (1e-8, 120), [1e-8, 1.0], rtol=1e-8, atol=1e-10)
    return sol.y[1, -1], sol.y[0].min()


slope_hse, lowest_u = final_slope(0.25)
slope_control, _ = final_slope(0.25 * 20)
assert slope_hse > 0 and lowest_u > 0   # no node: no bound state
assert slope_control < 0                # strong well: a state is detected

# sizes of neglected effects
mu_avg = 1 / (1 / m_e + (1 / m_hh + 1 / m_lh) / 2)
contact = 1 / (np.pi * radius ** 3)
k4 = quad(lambda x: 32 / np.pi * x ** 6 / (1 + x * x) ** 4, 0, np.inf)[0]
assert abs(k4 - 5) < 1e-6
nonparabolic = k4 / (4 * m_e ** 2 * radius ** 4 * gap)
hartree_size = 4 * np.pi * a * 2 * dipole ** 2 * contact
valence_density = 32 / (lattice_nm / NM) ** 3
f_x = (3 / np.pi) ** (1 / 3) / 3 * valence_density ** (-2 / 3)
semilocal_size = 2 * (1 - a) * f_x * contact
ion_field = binding * HARTREE_EV / (radius * BOHR_M) * 1e-8
photon = gap - delta

print(f"Bloch equations vs exact commutators, max error: {commutator_error:.1e}")
print(f"Strong pulse: largest occupation at the last step, not converged: {strong_f:.3f}")
print(f"Strong pulse: Bloch-length error {length_error:.1e}")
print(f"Field doubled: p grows by {p_ratio:.4f}, f by {f_ratio:.4f}")
print(f"Line from time signal, units of mu a^2: {line:.4f} (theory -0.5)")
print(f"Binding law, worst relative error: {worst_law:.1e}")
print(f"Input masses: electron {m_e}, heavy hole {m_hh}, light hole {m_lh}")
print(f"Input Fock fraction a: {a}; 1/a: {1 / a:.1f}")
print(f"Input gap: {gap_ev} eV; dipole: {dipole_nm} e nm")
print(f"Reduced mass mu: {mu:.5f} electron masses")
print(f"Binding mu a^2/2: {binding:.4e} hartree = {binding * MEV:.3f} meV")
print(f"Binding by diagonalization, 200 points: {fine * MEV:.4f} meV")
print(f"Mesh shift, 100 to 200 points: {(fine - coarse) * MEV:.1e} meV")
print(f"Exciton radius 1/(mu a): {radius * NM:.2f} nm")
print(f"Exciton line: {(gap - binding) * HARTREE_EV:.4f} eV")
print(f"Same mass, a = 0.25: binding {mu * 0.25 ** 2 / 2 * MEV:.1f} meV")
print(f"Same mass, a = 1: binding {mu / 2 * MEV:.0f} meV")
print(f"HSE06 form (a 0.25, omega 0.11/bohr): end slope {slope_hse:.3f}")
print(f"Control, 20 times stronger: end slope {slope_control:.3f}")
print(f"Light below gap by: {detuning_mev} meV; nu = {nu:.4f}")
print(f"Optical field amplitude: {field_mvcm} MV/cm")
print(f"Bare Rabi energy d E0/2: {rabi_bare:.4f} meV")
print(f"Rabi enhancement at k=0, k space: {enh_k:.4f}")
print(f"Rabi enhancement at k=0, Green function: {enh_r:.4f}")
print(f"Renormalized Rabi energy: {rabi_bare * enh_r:.4f} meV")
print(f"Plasma: {density_cm3:.0e} cm^-3 at {temp} K")
print(f"Exchange gap shift at k=0, thermal: {-shift * MEV:.4f} meV")
print(f"Exchange gap shift at k=0, zero temperature: {-shift_cold * MEV:.3f} meV")
print("Sizes of neglected effects:")
print(f"  carrier screening length: {screen_length * NM:.1f} nm")
print(f"  thermal energy at {temp} K: {kt * MEV:.3f} meV")
print(f"  thermal energy at 300 K: {const.k * 300 / HARTREE_J * MEV:.2f} meV")
print(f"  ionizing field scale: {ion_field:.5f} MV/cm")
print(f"  binding with averaged hole mass: {mu_avg * a * a / 2 * MEV:.3f} meV")
print(f"  input electronic dielectric constant: {eps_fast}")
print(f"  binding without lattice screening: {mu / eps_fast**2 / 2 * MEV:.3f} meV")
print(f"  band nonparabolicity, first order: {nonparabolic * MEV:.3f} meV")
print(f"  Hartree shift, longitudinal exciton only, heavy-hole radius: {hartree_size * MEV:.3f} meV")
print(f"  input lattice constant: {lattice_nm} nm")
print(f"  semilocal exchange kernel: {semilocal_size * MEV:.4f} meV")
print(f"  antiresonant/resonant amplitude: {delta / (gap + photon):.4f}")
print("done: every assertion held")
```

Running it gives:

```
Bloch equations vs exact commutators, max error: 1.7e-16
Strong pulse: largest occupation at the last step, not converged: 0.910
Strong pulse: Bloch-length error 1.2e-09
Field doubled: p grows by 2.0000, f by 4.0000
Line from time signal, units of mu a^2: -0.4995 (theory -0.5)
Binding law, worst relative error: 6.2e-07
Input masses: electron 0.067, heavy hole 0.45, light hole 0.08
Input Fock fraction a: 0.08; 1/a: 12.5
Input gap: 1.5 eV; dipole: 0.6 e nm
Reduced mass mu: 0.05832 electron masses
Binding mu a^2/2: 1.8662e-04 hartree = 5.078 meV
Binding by diagonalization, 200 points: 5.0781 meV
Mesh shift, 100 to 200 points: -2.2e-05 meV
Exciton radius 1/(mu a): 11.34 nm
Exciton line: 1.4949 eV
Same mass, a = 0.25: binding 49.6 meV
Same mass, a = 1: binding 793 meV
HSE06 form (a 0.25, omega 0.11/bohr): end slope 0.857
Control, 20 times stronger: end slope -0.233
Light below gap by: 20.0 meV; nu = 0.5039
Optical field amplitude: 0.001 MV/cm
Bare Rabi energy d E0/2: 0.0300 meV
Rabi enhancement at k=0, k space: 3.6177
Rabi enhancement at k=0, Green function: 3.6177
Renormalized Rabi energy: 0.1085 meV
Plasma: 1e+14 cm^-3 at 10.0 K
Exchange gap shift at k=0, thermal: -0.1085 meV
Exchange gap shift at k=0, zero temperature: -2.106 meV
Sizes of neglected effects:
  carrier screening length: 54.7 nm
  thermal energy at 10.0 K: 0.862 meV
  thermal energy at 300 K: 25.85 meV
  ionizing field scale: 0.00448 MV/cm
  binding with averaged hole mass: 3.907 meV
  input electronic dielectric constant: 11.0
  binding without lattice screening: 6.557 meV
  band nonparabolicity, first order: 0.065 meV
  Hartree shift, longitudinal exciton only, heavy-hole radius: 0.227 meV
  input lattice constant: 0.565 nm
  semilocal exchange kernel: 0.0060 meV
  antiresonant/resonant amplitude: 0.0067
done: every assertion held
```
